# Precursor-mediated sticking and Kisliuk's successive-hop law: verification in Python

```python
"""
Result under test: precursor-mediated sticking of a non-dissociating molecule,
    S/S0 = (1-theta)/(1-theta+K*theta),  K = pbf/(pa+pb),
    S0 = alpha*pa/(pa+pb).
theta : filled fraction of the adsorption sites
pa, pb: chance per visit to an empty site of chemisorption, desorption
pbf   : chance per visit to a filled site of desorption
alpha : chance that an arriving molecule is trapped in the precursor state
Otherwise the molecule hops to another site.
The law is compared with linear capture equations on explicit sets of sites
and with a simulation that draws random waiting times.
Example: rough, illustrative parameters for molecular CO on a transition metal.
They do not satisfy detailed balance: with equal trapping and one temperature,
the empty/filled ratio of the hop rates should equal that of the desorption
rates, but the inputs give 1 and 0.46. Restoring balance through the hop rates
would lower K from 0.173 to about 0.08-0.10. The general law is unaffected.
"""
import numpy as np
import scipy.constants as const
from scipy.integrate import quad, solve_ivp
from scipy.sparse import csc_matrix, diags, identity
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(12345)

# ---------- example inputs ----------
T = 300.0                       # K, gas and surface
pressure_torr = 1e-6
mass = 28.010 * const.atomic_mass
site_density = 7.5e18           # m^-2, sites filled at saturation
alpha = 0.90
prefactor = 1e13                # s^-1, all precursor processes
E_a, E_d, E_m = 0.13, 0.20, 0.10    # eV, above an empty site
E_df, E_mf = 0.18, 0.10             # eV, above a filled site
repulsion = 0.03                # eV per filled neighbour pair
E_chem, prefactor_chem = 1.10, 1e15  # eV, s^-1, near saturation


def rates(temp, shift=0.0):
    """Rates: adsorb, desorb, hop (empty site); desorb, hop (filled site)."""
    kT = const.k * temp / const.e
    barriers = np.array([E_a, E_d, E_m, E_df + shift, E_mf])
    return prefactor * np.exp(-barriers / kT)


def branching(k):
    empty_total = k[0] + k[1] + k[2]
    return k[0] / empty_total, k[1] / empty_total, k[3] / (k[3] + k[4])


def K_of(p):
    return p[2] / (p[0] + p[1])


def law(theta, K):
    return (1 - theta) / (1 - theta + K * theta)


k = rates(T)
p = branching(k)
pa, pb, pbf = p
K = K_of(p)
S0 = alpha * pa / (pa + pb)


# ---------- capture equations with hops to arbitrary sites ----------
def capture_any_hop(filled, probs):
    """Chemisorption chance from each site when a hop reaches any site."""
    a, b, bf = probs
    n = len(filled)
    survive = np.where(filled, 1 - bf, 1 - a - b)
    gain = np.where(filled, 0.0, a)
    matrix = np.eye(n) - survive[:, None] * np.full((n, n), 1.0 / n)
    return np.linalg.solve(matrix, gain)


trial_sets = [p, (0.05, 0.10, 0.60), (0.30, 0.20, 0.50), (0.4, 0.6, 1.0)]
for probs in trial_sets:
    clean = capture_any_hop(np.zeros(200, bool), probs).mean()
    assert abs(clean - probs[0] / (probs[0] + probs[1])) < 1e-11
    for count in (20, 100, 160, 190):
        filled = np.arange(200) < count
        ratio = capture_any_hop(filled, probs).mean() / clean
        assert abs(ratio - law(count / 200, K_of(probs))) < 1e-10


# ---------- simulation with competing random waiting times ----------
def simulate(theta, walkers):
    mean_wait = np.array([[1 / k[0], 1 / k[1], 1 / k[2]],
                          [np.inf, 1 / k[3], 1 / k[4]]])
    active, stuck, visits, time = walkers, 0, 0, 0.0
    while active > 0:
        kind = (rng.random(active) < theta).astype(int)
        waits = rng.exponential(size=(active, 3)) * mean_wait[kind]
        channel = waits.argmin(axis=1)
        visits += active
        time += waits.min(axis=1).sum()
        stuck += int((channel == 0).sum())
        active = int((channel == 2).sum())
    return stuck / walkers, visits / walkers, time / walkers


def visits_and_lifetime(theta):
    end = (pa + pb) * (1 - theta) + pbf * theta
    per_visit = (1 - theta) / k[:3].sum() + theta / k[3:].sum()
    return 1 / end, per_visit / end


walkers = 150000
simulated = {}
for theta in (0.5, 0.9):
    stick, visits, life = simulate(theta, walkers)
    expected = S0 / alpha * law(theta, K)
    sigma = np.sqrt(expected * (1 - expected) / walkers)
    assert abs(stick - expected) < 5 * sigma
    n_visits, lifetime = visits_and_lifetime(theta)
    # sampling error of these means is about 0.3 percent
    assert abs(visits / n_visits - 1) < 0.015
    assert abs(life / lifetime - 1) < 0.015
    simulated[theta] = stick * alpha / S0

# ---------- fixed layers on a square lattice, nearest-neighbour hops ----------
L = 50
N = L * L
index = np.arange(N).reshape(L, L)
neighbours = np.stack([np.roll(index, s, axis=ax).ravel()
                       for ax in (0, 1) for s in (1, -1)], axis=1)
hop = csc_matrix((np.full(4 * N, 0.25),
                  (np.repeat(np.arange(N), 4), neighbours.ravel())),
                 shape=(N, N))


def capture_lattice(filled, probs):
    a, b, bf = probs
    survive = np.where(filled, 1 - bf, 1 - a - b)
    matrix = identity(N, format="csc") - diags(survive) @ hop
    return spsolve(matrix.tocsc(), np.where(filled, 0.0, a)).mean()


def visit_ratio(filled, probs):
    """Mean visits to filled sites over mean visits to empty sites."""
    a, b, bf = probs
    survive = np.where(filled, 1 - bf, 1 - a - b)
    matrix = identity(N, format="csc") - hop.T @ diags(survive)
    visits = spsolve(matrix.tocsc(), np.full(N, 1.0 / N))
    return visits[filled].sum() / visits[~filled].sum()


def equilibrate(filled, w, sweeps=40):
    """Metropolis exchange of molecules and holes; w = repulsion/(kB T)."""
    occ = filled.astype(int).tolist()
    near = neighbours.tolist()
    full = np.flatnonzero(filled).tolist()
    holes = np.flatnonzero(~filled).tolist()
    steps = sweeps * N
    pick_full = rng.integers(len(full), size=steps).tolist()
    pick_hole = rng.integers(len(holes), size=steps).tolist()
    log_u = np.log(1.0 - rng.random(steps)).tolist()
    for f, h, lu in zip(pick_full, pick_hole, log_u):
        i, j = full[f], holes[h]
        ni, nj = near[i], near[j]
        before = occ[ni[0]] + occ[ni[1]] + occ[ni[2]] + occ[ni[3]]
        after = occ[nj[0]] + occ[nj[1]] + occ[nj[2]] + occ[nj[3]]
        if i in nj:
            after -= 1
        if lu < -w * (after - before):
            occ[i], occ[j] = 0, 1
            full[f], holes[h] = j, i
    return np.array(occ, dtype=bool)


kT_eV = const.k * T / const.e
coverages = (0.5, 0.8, 0.9)
random_layer, ordered_layer, ratio_random = {}, {}, {}
for theta in coverages:
    rand_values, order_values, ratios = [], [], []
    for _ in range(6):
        filled = np.zeros(N, bool)
        filled[rng.permutation(N)[:round(theta * N)]] = True
        relative = capture_lattice(filled, p) * alpha / S0
        ratio = visit_ratio(filled, p)
        assert abs(relative - 1 / (1 + K * ratio)) < 1e-9
        rand_values.append(relative)
        ratios.append(ratio)
        ordered = equilibrate(filled, repulsion / kT_eV)
        assert ordered.sum() == filled.sum()
        order_values.append(capture_lattice(ordered, p) * alpha / S0)
    # the same fixed layer obeys the law once hops reach any site
    free = capture_any_hop(filled[:500], p).mean() * alpha / S0
    assert abs(free - law(filled[:500].mean(), K)) < 1e-10
    random_layer[theta] = np.mean(rand_values)
    ordered_layer[theta] = np.mean(order_values)
    ratio_random[theta] = np.mean(ratios)
    assert random_layer[theta] < law(theta, K)
    assert ordered_layer[theta] > random_layer[theta]

# K = 1 with many hops: linear law even on a fully clustered layer
equal_end = (pa, pb, pa + pb)
block = np.arange(N) < round(0.6 * N)
linear_block = capture_lattice(block, equal_end) * alpha / S0
assert abs(linear_block - 0.4) < 1e-10
# K different from 1 on the same clustered layer does not obey the law
clustered = capture_lattice(block, p) * alpha / S0
assert abs(clustered - law(0.6, K)) > 0.02

# ---------- flux and uptake ----------
pressure = pressure_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * const.k * T)
speed = np.sqrt(const.k * T / mass)
mean_inward = speed * quad(
    lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
assert abs(flux / (pressure / (const.k * T) * mean_inward) - 1) < 1e-8


def time_to(theta, K_value):
    scaled = (1 - K_value) * theta - K_value * np.log(1 - theta)
    return scaled * site_density / (flux * S0)


for K_value in (K, 1.0, 2.5):
    end_time = time_to(0.9, K_value)
    run = solve_ivp(
        lambda t, y: flux * S0 / site_density * law(y, K_value),
        (0, end_time), [0.0], rtol=1e-9, atol=1e-11)
    assert run.success and abs(run.y[0, -1] - 0.9) < 1e-6

# ---------- other neglected effects ----------
half = np.arange(200) < 100
chance = capture_any_hop(half, p)
full_trapping = np.mean(np.where(half, 1.0, alpha) * chance) / S0
n_visits, lifetime = visits_and_lifetime(0.9)
precursor_cover = alpha * flux * lifetime / site_density
k_chem = prefactor_chem * np.exp(-E_chem / kT_eV)
loss_ratio = k_chem * 0.9 * site_density / (flux * S0 * law(0.9, K))
assert precursor_cover < 1e-6 and loss_ratio < 0.05
K_temps = {t: K_of(branching(rates(t))) for t in (200.0, 300.0, 450.0)}
assert K_temps[200.0] < K_temps[300.0] < K_temps[450.0]

# ---------- printed numbers ----------
print(f"temperature {T:.0f} K, kB*T = {kT_eV:.5f} eV")
print(f"pressure {pressure_torr:.1e} Torr, trapping alpha {alpha:.2f}")
print(f"molecular mass {mass / const.atomic_mass:.3f} u")
print(f"site density {site_density * 1e-4:.2e} cm^-2")
print(f"precursor prefactor {prefactor:.1e} s^-1")
print(f"empty site barriers: adsorb {E_a}, desorb {E_d}, hop {E_m} eV")
print(f"filled site barriers: desorb {E_df}, hop {E_mf} eV")
print("empty site rates adsorb, desorb, hop (s^-1):",
      " ".join(f"{x:.3e}" for x in k[:3]))
print("filled site rates desorb, hop (s^-1):",
      " ".join(f"{x:.3e}" for x in k[3:]))
print(f"p_a = {pa:.4f}, p_b = {pb:.4f}, p_b' = {pbf:.4f}")
print(f"K = {K:.4f}, S0 = {S0:.4f}")
for theta in (0.2, 0.5, 0.8, 0.9):
    print(f"theta {theta}: S/S0 = {law(theta, K):.4f}, "
          f"S = {S0 * law(theta, K):.4f}, Langmuir S/S0 = {1 - theta:.1f}")
for theta, value in simulated.items():
    print(f"waiting-time simulation, theta {theta}: S/S0 = {value:.4f}")
print(f"theta 0.9: mean visits {n_visits:.2f}, lifetime {lifetime:.3e} s")
print(f"flux {flux * 1e-4:.3e} cm^-2 s^-1")
for name, K_value in (("example K", K), ("K=1", 1.0)):
    t90 = time_to(0.9, K_value)
    print(f"to theta 0.9, {name}: {t90:.3f} s, "
          f"exposure {t90 * pressure_torr:.3e} Torr s")
for temp, value in K_temps.items():
    print(f"K at {temp:.0f} K = {value:.4f}")
for shift in (-0.02, 0.02):
    value = K_of(branching(rates(T, shift)))
    print(f"K, filled-site desorption barrier {shift:+.2f} eV: {value:.4f}")
print(f"neighbour repulsion {repulsion} eV = {repulsion / kT_eV:.3f} kB*T")
for theta in coverages:
    print(f"fixed lattice, theta {theta}: S/S0 random "
          f"{random_layer[theta]:.3f}, repulsive {ordered_layer[theta]:.3f}")
    print(f"  change from law: random "
          f"{100 * (random_layer[theta] / law(theta, K) - 1):.1f} %, repulsive "
          f"{100 * (ordered_layer[theta] / law(theta, K) - 1):.1f} %")
    print(f"  visits filled/empty: random lattice {ratio_random[theta]:.2f}, "
          f"independent sites {theta / (1 - theta):.2f}")
print(f"clustered layer, theta 0.6, K=1: S/S0 = {linear_block:.6f}")
print(f"clustered layer, theta 0.6, example K: S/S0 = {clustered:.4f}, "
      f"law {law(0.6, K):.4f}")
print(f"trapping 1 over filled sites, theta 0.5: S/S0 = {full_trapping:.4f}")
print(f"precursor coverage at theta 0.9 = {precursor_cover:.2e}")
print(f"chemisorbed: barrier {E_chem} eV, prefactor {prefactor_chem:.1e} s^-1")
print(f"chemisorbed desorption rate constant {k_chem:.2e} s^-1")
print(f"desorption/adsorption rate at theta 0.9 = {loss_ratio:.2e}")
print("verified")
```

Running it gives:

```
temperature 300 K, kB*T = 0.02585 eV
pressure 1.0e-06 Torr, trapping alpha 0.90
molecular mass 28.010 u
site density 7.50e+14 cm^-2
precursor prefactor 1.0e+13 s^-1
empty site barriers: adsorb 0.13, desorb 0.2, hop 0.1 eV
filled site barriers: desorb 0.18, hop 0.1 eV
empty site rates adsorb, desorb, hop (s^-1): 6.548e+10 4.367e+09 2.090e+11
filled site rates desorb, hop (s^-1): 9.465e+09 2.090e+11
p_a = 0.2348, p_b = 0.0157, p_b' = 0.0433
K = 0.1730, S0 = 0.8437
theta 0.2: S/S0 = 0.9585, S = 0.8088, Langmuir S/S0 = 0.8
theta 0.5: S/S0 = 0.8525, S = 0.7193, Langmuir S/S0 = 0.5
theta 0.8: S/S0 = 0.5910, S = 0.4987, Langmuir S/S0 = 0.2
theta 0.9: S/S0 = 0.3911, S = 0.3300, Langmuir S/S0 = 0.1
waiting-time simulation, theta 0.5: S/S0 = 0.8514
waiting-time simulation, theta 0.9: S/S0 = 0.3906
theta 0.9: mean visits 15.61, lifetime 6.993e-11 s
flux 3.832e+14 cm^-2 s^-1
to theta 0.9, example K: 2.651 s, exposure 2.651e-06 Torr s
to theta 0.9, K=1: 5.341 s, exposure 5.341e-06 Torr s
K at 200 K = 0.0631
K at 300 K = 0.1730
K at 450 K = 0.3226
K, filled-site desorption barrier -0.02 eV: 0.3569
K, filled-site desorption barrier +0.02 eV: 0.0817
neighbour repulsion 0.03 eV = 1.160 kB*T
fixed lattice, theta 0.5: S/S0 random 0.841, repulsive 0.853
  change from law: random -1.3 %, repulsive 0.1 %
  visits filled/empty: random lattice 1.09, independent sites 1.00
fixed lattice, theta 0.8: S/S0 random 0.564, repulsive 0.577
  change from law: random -4.5 %, repulsive -2.3 %
  visits filled/empty: random lattice 4.46, independent sites 4.00
fixed lattice, theta 0.9: S/S0 random 0.362, repulsive 0.369
  change from law: random -7.5 %, repulsive -5.7 %
  visits filled/empty: random lattice 10.19, independent sites 9.00
clustered layer, theta 0.6, K=1: S/S0 = 0.400000
clustered layer, theta 0.6, example K: S/S0 = 0.4561, law 0.7940
trapping 1 over filled sites, theta 0.5: S/S0 = 0.8978
precursor coverage at theta 0.9 = 3.22e-11
chemisorbed: barrier 1.1 eV, prefactor 1.0e+15 s^-1
chemisorbed desorption rate constant 3.32e-04 s^-1
desorption/adsorption rate at theta 0.9 = 1.77e-03
verified
```
